# From $v$ to $v^{1/2}$: voltammetry of a thin ion-inserting oxide film

A model memory-oxide film of thickness $L$ takes up cations from an electrolyte at $x=0$. Its back contact at $x=L$ passes electrons and blocks ions. Cover each solution, answer the prediction prompt, then read on.

**Premises and conventions**

- The film has $N$ insertion sites per volume, of which a fraction $\theta(x,t)$ is filled. Each filled site holds one ion of charge number $n$ and $n$ electrons.
- Ions spread by $\partial\theta/\partial t=D\,\partial^2\theta/\partial x^2$ with constant $D$.
- The entry face is Nernstian: $\theta(0,t)/(1-\theta(0,t))=e^{\xi}$, with $\xi=ne(E^0-E)/k_BT$. Ohmic drops are set to zero.
- The potential $E$ falls at the constant rate $v>0$, and $t=0$ when $E=E^0$. Hence $\xi=\sigma t$, with $\sigma=nev/k_BT=nFv/RT$.
- The film is empty as $t\to-\infty$. Insertion current density $i$ counts as positive.

Two dimensionless quantities carry the whole chain:

$$w=L\sqrt{\frac{\sigma}{D}},\qquad \psi=\frac{i}{neN\sqrt{D\sigma}}.$$

## Problem 1. One exponential at the surface

Let the entry face follow $\theta(0,t)=e^{p\sigma t}$ with $p>0$, as a mathematical drive for the linear diffusion equation. Find $\psi$.

**Predict first:** which function of $x$ has zero slope at the blocking wall and reproduces itself after two derivatives?

**Solution.** A hyperbolic cosine centred on the wall does both. Try

$$\theta=e^{p\sigma t}\,\frac{\cosh[k(L-x)]}{\cosh(kL)}.$$

The diffusion equation requires $p\sigma=Dk^2$, so $k=\sqrt{p\sigma/D}$ and $kL=w\sqrt p$. The current density is $i=-neND\,\partial\theta/\partial x$ at $x=0$, which gives

$$i=neNDk\tanh(kL)\,e^{p\sigma t},\qquad \psi=\sqrt p\,\tanh(w\sqrt p)\,e^{p\xi}.$$

The wall enters through the hyperbolic tangent.

## Problem 2. The foot of the wave

Find $\psi$ for the Nernstian surface while $\xi<0$.

**Predict first:** how can the Nernst relation be turned into drives of the kind just solved?

**Solution.** Solve the Nernst relation for the surface occupancy and expand it as a geometric series:

$$\theta_0(\xi)=\frac{1}{1+e^{-\xi}}=\sum_{j=1}^{\infty}(-1)^{j+1}e^{j\xi},\qquad \xi<0.$$

Each term is the drive of Problem 1 with $p=j$. Linearity lets the responses add:

$$\boxed{\psi(\xi)=\sum_{j=1}^{\infty}(-1)^{j+1}\sqrt j\,\tanh(w\sqrt j)\,e^{j\xi},\qquad \xi<0.}$$

At $\xi\ge 0$ the terms do not tend to zero, so the series diverges there. A peak in that region needs another form.

## Problem 3. Past the foot

Find an expression for $\psi$ that holds at every $\xi$.

**Predict first:** if you knew the response to a sudden unit step in surface occupancy, how would you build the response to a smooth rise?

**Solution.** Split the rise into small steps. Let $K(s)$ be the response $\psi$ at a dimensionless time $s$ after a unit step. Duhamel's superposition gives

$$\psi(\xi)=\int_0^\infty K(s)\,g(\xi-s)\,ds,\qquad g(\xi)=\frac{d\theta_0}{d\xi}=\frac{1}{4\cosh^2(\xi/2)}.$$

To find $K$, apply the same superposition to the drive $e^{p\xi}$. Its slope is $p\,e^{p\xi}$, so Problem 1 requires

$$\int_0^\infty K(s)e^{-ps}ds=\frac{\tanh(w\sqrt p)}{\sqrt p}
=\frac{1}{\sqrt p}\Big[1+2\sum_{m=1}^\infty(-1)^m e^{-2mw\sqrt p}\Big].$$

The Laplace transform of $e^{-m^2w^2/s}/\sqrt{\pi s}$ is $e^{-2mw\sqrt p}/\sqrt p$. Therefore

$$K(s)=\frac{B}{\sqrt{\pi s}},\qquad B=1+2\sum_{m=1}^{\infty}(-1)^m e^{-m^2w^2/s}.$$

With $s=u^2$ the square-root singularity disappears:

$$\psi(\xi)=\frac{2}{\sqrt\pi}\int_0^\infty B\,g(\xi-u^2)\,du .$$

## Problem 4. Two ceilings, two limits

Show that the peak $\psi_p$ lies below two simple ceilings, and that it approaches one as $w\to0$ and the other as $w\to\infty$.

**Predict first:** a slow sweep keeps the film nearly uniform. Should its current follow $\theta_0$ or the slope of $\theta_0$?

**Solution.** Put $q=e^{-w^2/s}$. Jacobi's triple product gives

$$B=\prod_{r=1}^{\infty}(1-q^{2r})(1-q^{2r-1})^2.$$

Every factor lies between 0 and 1, so $0<B<1$.

*Thin-film ceiling.* Letting $p\to0$ in the transform of $K$ gives $\int_0^\infty K\,ds=w$. Since $g\le 1/4$ and $K>0$,

$$\psi_p<\frac w4 .$$

The next term of the transform, $\tanh(w\sqrt p)/\sqrt p=w-w^3p/3+\dots$, gives the mean lag $w^2/3$ under the weight $K/w$. Also $|g'|\le g\le1/4$. Thus $g(-s)\ge 1/4-s/4$, and evaluation at $\xi=0$ yields

$$\frac w4\Big(1-\frac{w^2}{3}\Big)\le\psi_p<\frac w4 .$$

As $w\to0$, $\psi_p/w\to1/4$. The current follows the slope of $\theta_0$.

*Thick-film ceiling.* Replacing $B$ by 1 raises the integral to

$$\psi_\infty(\xi)=\frac{2}{\sqrt\pi}\int_0^\infty g(\xi-u^2)\,du .$$

Its maximum is $P=$ 0.446, at $\xi=$ 1.11. Hence $\psi_p<P$. As $w\to\infty$, $B\to1$ at each $u$, and dominated convergence carries $\psi$ to $\psi_\infty$ at that same $\xi$. So $\psi_p\to P$.

The maximum was computed by the midpoint rule with step 1/10 on $0\le u\le5$. The finite-$w$ values below use the same rule, with terms of $B$ up to $m=12$.

## Problem 5. The crossover

Turn the limits into sweep-rate laws. Find where their asymptotes cross, and find the local exponent $b=d\ln i_p/d\ln v$ there.

**Predict first:** at the crossing, will the peak lie above, on or below the two asymptotes?

**Solution.** Multiply each limit by $neN\sqrt{D\sigma}$:

$$i_p\to\frac{neNL\sigma}{4}=\frac{n^2e^2NL}{4k_BT}\,v\quad(w\to0),$$

$$i_p\to P\,neN\sqrt{\frac{neD}{k_BT}}\;v^{1/2}\quad(w\to\infty).$$

The exponent goes from $b=1$ to $b=1/2$. The asymptotes meet when $w/4=P$:

$$\boxed{w_c=4P,\qquad v_c=\frac{w_c^2\,D\,k_BT}{ne\,L^2}.}$$

Numerically, $w_c=$ 1.79. Both ceilings equal $P$ there, so the peak lies below their meeting point. Its height is $\psi_p=$ 0.369, which is 0.827 of the asymptotic value.

For the exponent, $i_p\propto\sqrt v\,\psi_p(w)$ and $w\propto\sqrt v$, so

$$b=\frac12+\frac12\,\frac{d\ln\psi_p}{d\ln w}.$$

At a peak $\partial\psi/\partial\xi=0$. The shift of the peak with $w$ therefore drops out, and $d\psi_p/dw=\partial\psi/\partial w$ at the peak position. At $w=w_c$ this gives $b=$ 0.763, between the two limiting exponents.

## Problem 6. A film of 100 nm

Apply the result to a model oxide film with $L=$ 100 nm and $n=1$ at 298.15 K. Take an assumed diffusion coefficient $D=$ 10⁻¹¹ cm²/s and an assumed site density $N=$ 10²² cm⁻³. Find the crossover sweep rate and the peak current densities at 2 mV/s, at $v_c$ and at 200 mV/s.

**Predict first:** which of the two given sweep rates lies on the thin-film side?

**Solution.** The diffusion time is $L^2/D=$ 10.0 s. The crossing formula gives

$$v_c=\frac{w_c^2Dk_BT}{neL^2},$$

which is 8.19 mV/s. The lower given rate has $w<w_c$ and the higher one has $w>w_c$.

For each rate, compute $w$, find the maximum of $\psi(\xi)$ from Problem 3, and use $i_p=neN\sqrt{D\sigma}\,\psi_p$. The last column divides the peak by the lower of its two asymptotes.

| $v$ (mV/s) | $w$ | $\psi_p$ | $i_p$ (mA/cm²) | peak / lower asymptote |
|---:|---:|---:|---:|---:|
| 2 | 0.882 | 0.216 | 0.305 | 0.979 |
| 8.19 | 1.79 | 0.369 | 1.06 | 0.827 |
| 200 | 8.82 | 0.446 | 6.31 | 1.00 |

The first row is compared with the law linear in $v$, and the last with the law in $v^{1/2}$. In the middle row the two laws coincide.

**One last prediction:** what happens to $v_c$ if the film is made twice as thick, with $D$, $T$ and $n$ unchanged?

**Answer.** Since $v_c\propto L^{-2}$, it falls to one quarter, or 2.05 mV/s. The site density does not enter $v_c$: it multiplies both asymptotes by the same factor.